# Effective sample size after reweighting a lattice gas in chemical potential: verification in Python

```python
"""
Result under test: M independent, half-filled lattice sites are sampled in the
grand-canonical ensemble and reweighted to a chemical potential higher by
delta*kT. The large-sample Kish fraction <w>^2/<w^2>, with w = exp(delta*N), is
    phi = [1 + tanh(delta/2)^2]^(-M),
about 8 percent for M = 1000 and delta = 0.1.
N: number of filled sites; theta: filling; w: weight of a configuration;
eps: energy per pair of filled neighbours (positive means repulsion).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigvalsh, expm
from scipy.stats import binom

rng = np.random.default_rng(12345)
M = 1000
delta = 0.1
temperature = 500.0       # K
p_half = 1.0              # Torr, pressure of half coverage
eps_size = 0.02           # eV per neighbour pair
diameter = 5.0            # angstrom, hard-sphere gas molecule
kT = const.k * temperature / const.e


def phi_half(sites, step):
    return (1 + np.tanh(step / 2)**2)**(-sites)


def phi_general(sites, step, theta):
    mean = 1 - theta + theta * np.exp(step)
    var = theta * (1 - theta) * (np.exp(step) - 1)**2
    return (1 + var / mean**2)**(-sites)


def phi_sum(sites, step, theta):
    """Kish fraction from its definition, summed over the law of N."""
    number = np.arange(sites + 1)
    prob = binom.pmf(number, sites, theta)
    weight = np.exp(step * (number - sites * theta))
    return (prob @ weight)**2 / (prob @ weight**2)


# Closed forms against sums over the distribution of N
phi = phi_half(M, delta)
assert abs(phi / phi_sum(M, delta, 0.5) - 1) < 1e-8
assert abs(phi / phi_sum(M, -delta, 0.5) - 1) < 1e-8
theta_low = 0.1
phi_low = phi_general(M, delta, theta_low)
assert abs(phi_low / phi_sum(M, delta, theta_low) - 1) < 1e-8
assert 0.075 < phi_sum(M, delta, 0.5) < 0.085

# Small-step series of the logarithm per site
x = sp.symbols('x')
series = sp.series(-sp.log(1 + sp.tanh(x / 2)**2), x, 0, 6).removeO()
assert sp.simplify(series + x**2 / 4 - sp.Rational(7, 96) * x**4) == 0
phi_gauss = np.exp(-M * delta**2 / 4)
assert abs(phi_gauss / phi_sum(M, delta, 0.5) - 1) < 0.01

# Meaning of the Kish number: noise unrelated to the weights
fixed_w = np.exp(delta * (rng.binomial(M, 0.5, 50) - M / 2))
noise = rng.normal(size=(20000, 50))
noise_var = np.var(noise @ fixed_w / fixed_w.sum())
kish_fixed = fixed_w.sum()**2 / np.sum(fixed_w**2)
assert abs(noise_var * kish_fixed - 1) < 0.06   # about six standard errors

# Coverage: efficiency relative to direct sampling at the target
p1 = 1 / (1 + np.exp(-delta))
p2 = 1 / (1 + np.exp(-2 * delta))
eff_cov = phi * p1 * (1 - p1) / (p2 * (1 - p2) + M * (p2 - p1)**2)
N = np.arange(M + 1)
prob0 = binom.pmf(N, M, 0.5)
w = np.exp(delta * (N - M / 2))
target = prob0 * w / (prob0 @ w)
mean_new = target @ N
sd_old = np.sqrt(prob0 @ (N - M / 2)**2)
var_direct = target @ (N - mean_new)**2
var_rew = prob0 @ (w**2 * (N - mean_new)**2) / (prob0 @ w)**2
assert abs(mean_new / M - p1) < 1e-10
assert abs(eff_cov / (var_direct / var_rew) - 1) < 1e-8
shift = mean_new - M / 2
assert abs(np.exp(-(shift / sd_old)**2) / phi - 1) < 0.02

# Explicit site configurations, reweighted to the target
n_conf = 20000
raw = rng.integers(0, 256, size=(n_conf, M // 8), dtype=np.uint8)
filled = np.unpackbits(raw, axis=1).sum(axis=1).astype(float)
w_conf = np.exp(delta * (filled - M / 2))
cov_sim = w_conf @ filled / w_conf.sum() / M
cov_err = np.sqrt(p1 * (1 - p1) / M / (n_conf * eff_cov))
assert abs(cov_sim - p1) < 5 * cov_err
assert abs(filled.mean() / M - p1) > 20 * cov_err

# Repeated runs, drawn as histograms of N
keep = slice(350, 651)
prob_keep = prob0[keep] / prob0[keep].sum()
w_keep, N_keep = w[keep], N[keep]


def repeated_runs(n_samples, n_runs):
    counts = rng.multinomial(n_samples, prob_keep, size=n_runs).astype(float)
    sum_w = counts @ w_keep
    fraction = sum_w**2 / (counts @ w_keep**2) / n_samples
    coverage = counts @ (w_keep * N_keep) / sum_w / M
    return fraction, coverage


frac_short, _ = repeated_runs(1000, 4000)
frac_mid, _ = repeated_runs(20000, 4000)
frac_long, cov_long = repeated_runs(200000, 4000)
med_short, med_mid, med_long = map(np.median, (frac_short, frac_mid, frac_long))
assert med_short > med_mid > phi
assert abs(med_long / phi - 1) < 0.1
eff_sim = p1 * (1 - p1) / M / (200000 * np.var(cov_long))
# Rare heavy weights leave several percent noise in this variance
assert abs(eff_sim / eff_cov - 1) < 0.25

# Fourth moment that controls the noise of the squared weights
fourth = (1 + np.tanh(delta)**2)**M
fourth_sum = (prob0 @ w**4) / (prob0 @ w**2)**2
assert abs(fourth / fourth_sum - 1) < 1e-8

# Step that keeps half of the samples, and the half step
step_50 = np.arccosh(1 / (2 * 2**(-1 / M) - 1))
assert abs(phi_sum(M, step_50, 0.5) - 0.5) < 1e-7
step_50_4M = np.arccosh(1 / (2 * 2**(-1 / (4 * M)) - 1))
assert abs(phi_sum(4 * M, step_50_4M, 0.5) - 0.5) < 1e-7
assert abs(step_50 / step_50_4M - 2) < 0.01
phi_half_step = phi_sum(M, delta / 2, 0.5)


# Lateral interactions on a periodic square lattice
def log_Z(width, length, beta_eps, step):
    states = np.arange(2**width)
    bits = ((states[:, None] >> np.arange(width)) & 1).astype(float)
    row = (2 * beta_eps + step) * bits.sum(axis=1)
    row -= beta_eps * np.sum(bits * np.roll(bits, 1, axis=1), axis=1)
    matrix = np.exp(0.5 * (row[:, None] + row) - beta_eps * bits @ bits.T)
    lam = eigvalsh(matrix)
    top = lam[-1]
    return length * np.log(top) + np.log(np.sum((lam / top)**length))


def phi_lattice(width, length, beta_eps, step):
    z0, z1, z2 = [log_Z(width, length, beta_eps, k * step) for k in range(3)]
    return np.exp(2 * z1 - z0 - z2)


# Full enumeration of 12 interacting sites
conf = ((np.arange(4096)[:, None] >> np.arange(12)) & 1).reshape(-1, 3, 4)
pairs = sum(np.sum(conf * np.roll(conf, 1, axis=a), axis=(1, 2)) for a in (1, 2))
number = conf.sum(axis=(1, 2))
for b_eps in (-0.5, 0.5):
    prob = np.exp(-b_eps * pairs + 2 * b_eps * number)
    prob /= prob.sum()
    assert abs(prob @ number - 6) < 1e-10
    for step in (0.05, 0.4):
        wt = np.exp(step * number)
        enum_phi = (prob @ wt)**2 / (prob @ wt**2)
        assert abs(enum_phi - phi_lattice(4, 3, b_eps, step)) < 1e-9
        if step == 0.05:
            new = prob * wt / (prob @ wt)
            var_N = new @ number**2 - (new @ number)**2
            assert abs(-np.log(enum_phi) / (step**2 * var_N) - 1) < 0.01

assert abs(phi_lattice(10, 100, 0.0, delta) / phi - 1) < 1e-6
phi_rep = phi_lattice(10, 100, eps_size / kT, delta)
phi_att = phi_lattice(10, 100, -eps_size / kT, delta)
assert phi_att < phi < phi_rep


# Correlated samples: each site is redrawn at random times, on average once per sweep
def weight_corr(sites, step, time):
    return (1 + np.exp(-time) * np.tanh(step / 2)**2)**sites


small_M, small_step = 60, 0.4
k = np.arange(small_M + 1)
up, down = (small_M - k) / 2, k / 2
gen = np.diag(up[:-1], 1) + np.diag(down[1:], -1) - np.diag(up + down)
pi = binom.pmf(k, small_M, 0.5)
ws = np.exp(small_step * (k - small_M / 2))
for time in (0.3, 1.0, 2.0):
    corr = (pi * ws) @ (expm(gen * time) @ ws) / (pi @ ws)**2
    assert abs(corr / weight_corr(small_M, small_step, time) - 1) < 1e-7
lags = np.arange(1, 60)
inflation = 1 + 2 * np.sum(weight_corr(M, delta, lags) - 1) / (1 / phi - 1)

# Gas reservoir: pressure of the target and hard-sphere non-ideality
p_new = p_half * np.exp(delta)
virial = 2 * np.pi * (diameter * const.angstrom)**3 / 3
delta_gas = virial * (p_new - p_half) * const.torr / (const.k * temperature)
assert delta_gas < 1e-3 * delta

print(f"sites M: {M}")
print(f"step delta = (change of mu)/kT: {delta:.3f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"change of chemical potential: {delta * kT:.6f} eV")
print(f"pressure at half coverage: {p_half:.3f} Torr")
print(f"pressure at target: {p_new:.4f} Torr")
print(f"coverage at target: {p1:.5f}")
print(f"twice-shifted coverage p2: {p2:.5f}")
print(f"shift of mean N: {shift:.3f} sites")
print(f"standard deviation of N at start: {sd_old:.3f} sites")
print(f"shift / standard deviation: {shift / sd_old:.4f}")
print(f"tanh(delta/2)^2: {np.tanh(delta / 2)**2:.7f}")
print(f"-ln(phi): {-np.log(phi):.5f}")
print(f"Kish fraction phi, closed form: {100 * phi:.3f} percent")
print(f"phi, sum over N: {100 * phi_sum(M, delta, 0.5):.3f} percent")
print(f"phi, Gaussian estimate: {100 * phi_gauss:.3f} percent")
print(f"samples for 1000 effective ones: {1000 / phi:.0f}")
print(f"coverage efficiency, formula: {100 * eff_cov:.3f} percent")
print(f"coverage efficiency, simulated: {100 * eff_sim:.2f} percent")
print(f"explicit configurations drawn: {n_conf}")
print(f"coverage from explicit sites: {cov_sim:.5f}")
print(f"predicted standard error of it: {cov_err:.5f}")
print(f"<w^4>/<w^2>^2: {fourth:.0f}")
print(f"median reported phi, 1000 samples: {100 * med_short:.2f} percent")
print(f"median reported phi, 20000 samples: {100 * med_mid:.2f} percent")
print(f"median reported phi, 200000 samples: {100 * med_long:.2f} percent")
print(f"phi for half the step: {100 * phi_half_step:.2f} percent")
print(f"step delta for phi = 1/2: {step_50:.5f}")
print(f"same with 4000 sites: {step_50_4M:.5f}")
print(f"phi at starting filling {theta_low:.1f}: {100 * phi_low:.2f} percent")
print(f"neighbour energy size: {eps_size:.3f} eV")
print(f"phi with neighbour repulsion: {100 * phi_rep:.2f} percent")
print(f"phi with neighbour attraction: {100 * phi_att:.2f} percent")
print(f"variance factor of mean weight, 1 sweep apart: {inflation:.3f}")
print(f"gas molecule diameter: {diameter:.1f} angstrom")
print(f"change of delta by gas non-ideality: {delta_gas:.2e}")
print("all good")
```

Printed output:

```
sites M: 1000
step delta = (change of mu)/kT: 0.100
temperature: 500 K
thermal energy kT: 0.04309 eV
change of chemical potential: 0.004309 eV
pressure at half coverage: 1.000 Torr
pressure at target: 1.1052 Torr
coverage at target: 0.52498
twice-shifted coverage p2: 0.54983
shift of mean N: 24.979 sites
standard deviation of N at start: 15.811 sites
shift / standard deviation: 1.5798
tanh(delta/2)^2: 0.0024958
-ln(phi): 2.49273
Kish fraction phi, closed form: 8.268 percent
phi, sum over N: 8.268 percent
phi, Gaussian estimate: 8.208 percent
samples for 1000 effective ones: 12094
coverage efficiency, formula: 2.383 percent
coverage efficiency, simulated: 2.34 percent
explicit configurations drawn: 20000
coverage from explicit sites: 0.52513
predicted standard error of it: 0.00072
<w^4>/<w^2>^2: 19628
median reported phi, 1000 samples: 12.00 percent
median reported phi, 20000 samples: 9.31 percent
median reported phi, 200000 samples: 8.65 percent
phi for half the step: 53.55 percent
step delta for phi = 1/2: 0.05268
same with 4000 sites: 0.02633
phi at starting filling 0.1: 37.74 percent
neighbour energy size: 0.020 eV
phi with neighbour repulsion: 19.42 percent
phi with neighbour attraction: 1.49 percent
variance factor of mean weight, 1 sweep apart: 1.381
gas molecule diameter: 5.0 angstrom
change of delta by gas non-ideality: 5.32e-07
all good
```
